# Tangential stresses inside a planar 180 degree ferroelectric wall: verification in Python

```python
"""Tangential stress inside a planar 180 degree ferroelectric wall.

Result under test (wall normal x1, polarization (0, P2, P3), stress-free domains):
  s33 = E/(1-nu^2) [(Q11+nu Q12)(Ps^2-P3^2) - (Q12+nu Q11) P2^2]
  s22 = E/(1-nu^2) [(Q12+nu Q11)(Ps^2-P3^2) - (Q11+nu Q12) P2^2]
  s23 = -G Q44 P2 P3,   s11 = s12 = s13 = 0
E, nu, G: Young modulus, Poisson ratio, shear modulus of the isotropic crystal.
Q11, Q12, Q44: electrostriction, engineering shear 2 e23 = Q44 P2 P3.
Ps: bulk polarization; w: half-width in P3 = Ps tanh(x/w).
Internal units: GPa, nm, C/m^2, m^4/C^2; energy densities in MJ/m^3.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_bvp
from scipy.interpolate import CubicSpline

# Rough round inputs in the regime of tetragonal barium titanate, except the
# half-width w: it is illustrative, well above the usual estimate for that material
E, nu = 110.0, 0.35
Q11, Q12, Q44 = 0.11, -0.045, 0.06
Ps, w = 0.26, 1.0
bloch_fraction = 0.3
slab_thickness = 100.0
G = E / (2 * (1 + nu))
VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def derived_stress(P2, P3, poisson=nu):
    """Derived formula: s22, s33, s23 in GPa."""
    plate = E / (1 - poisson**2)
    along, across = Q11 + poisson * Q12, Q12 + poisson * Q11
    drop = Ps**2 - P3**2
    shear = E / (2 * (1 + poisson))
    return (plate * (across * drop - along * P2**2),
            plate * (along * drop - across * P2**2),
            -shear * Q44 * P2 * P3)


def cubic_stiffness(c11, c12, c44):
    d = np.eye(3)
    C = (c12 * np.einsum('ij,kl->ijkl', d, d)
         + c44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        C[i, i, i, i] += c11 - c12 - 2 * c44
    return C


def isotropic_stiffness(poisson):
    lam = E * poisson / ((1 + poisson) * (1 - 2 * poisson))
    mu = E / (2 * (1 + poisson))
    return cubic_stiffness(lam + 2 * mu, lam, mu)


def free_strain(P):
    """Stress-free electrostrictive strain tensor."""
    P = np.asarray(P, dtype=float)
    strain = 0.5 * Q44 * np.outer(P, P)
    for i in range(3):
        strain[i, i] = Q11 * P[i]**2 + Q12 * (P @ P - P[i]**2)
    return strain


def layer_state(C, normal, P):
    """Stress and elastic strain of a layer joined to the bulk, no traction."""
    n = np.asarray(normal, dtype=float)
    n = n / np.linalg.norm(n)
    locked = free_strain([0, 0, Ps]) - free_strain(P)
    acoustic = np.einsum('ijkl,j,l->ik', C, n, n)
    traction = np.einsum('ijkl,kl,j->i', C, locked, n)
    a = -np.linalg.solve(acoustic, traction)
    elastic = locked + 0.5 * (np.outer(n, a) + np.outer(a, n))
    return np.einsum('ijkl,kl->ij', C, elastic), elastic


def solve_slab(P2, P3, x, dx, release):
    """Minimize elastic energy over nodal displacements u1, u2, u3.

    With release=True, uniform tangential strains and their linear
    variation through the slab (bending, twisting) are also free.
    """
    N = len(x)
    C6 = np.array([[C_iso[i, j, k, l] for k, l in VOIGT] for i, j in VOIGT])
    factor = np.array([1, 1, 1, 2, 2, 2])

    def to_voigt(e):
        return factor * np.array([e[i, j] for i, j in VOIGT])

    free = np.array([to_voigt(free_strain([0, a, b])) for a, b in zip(P2, P3)])
    held = np.zeros(6)
    held[1:4] = to_voigt(free_strain([0, 0, Ps]))[1:4]
    B = np.zeros((N, 6, 3 * N + (6 if release else 0)))
    for cell in range(N):
        for component, row in enumerate((0, 5, 4)):
            B[cell, row, 3 * cell + component] = 1 / dx
            if cell > 0:
                B[cell, row, 3 * (cell - 1) + component] = -1 / dx
    if release:
        for k in range(3):
            B[:, 1 + k, 3 * N + k] = 1
            B[:, 1 + k, 3 * N + 3 + k] = x / slab_thickness
    flat = B.reshape(6 * N, -1)
    CB = np.matmul(C6, B).reshape(6 * N, -1)
    q = np.linalg.solve(flat.T @ CB, CB.T @ (free - held).ravel())
    elastic = (flat @ q).reshape(N, 6) + held - free
    return elastic @ C6, q


C_iso = isotropic_stiffness(nu)
cells = 400
dx = slab_thickness / cells
x = (np.arange(cells) + 0.5) * dx - slab_thickness / 2
P3 = Ps * np.tanh(x / w)
P2_bloch = bloch_fraction * Ps / np.cosh(x / w)

# Finite-element slab with tangential strains held: Ising and Bloch walls
for P2 in (np.zeros(cells), P2_bloch):
    stress, q = solve_slab(P2, P3, x, dx, release=False)
    assert np.max(np.abs(stress[:, [0, 4, 5]])) < 1e-7
    expected = np.array(derived_stress(P2, P3)).T
    assert np.max(np.abs(stress[:, 1:4] - expected)) < 1e-7
    if not P2.any():
        bulk_e11 = free_strain([0, 0, Ps])[0, 0]
        shift_fe = q[3 * cells - 3] - bulk_e11 * slab_thickness
    else:
        shear_peak_fe = np.max(np.abs(stress[:, 3]))

s22_0, s33_0, _ = derived_stress(0.0, 0.0)
e11_rise = -Ps**2 * (Q12 + nu * (Q11 + Q12) / (1 - nu))
domain_shift = 2 * w * e11_rise
assert abs(shift_fe - domain_shift) < 1e-7
shear_peak = G * Q44 * bloch_fraction * Ps**2 / 2
assert abs(shear_peak_fe / shear_peak - 1) < 2e-3   # peak falls between cells

# Completely free slab: counter-stress in the domains, no bending or twisting
stress_free_slab, q = solve_slab(np.zeros(cells), P3, x, dx, release=True)
counter33 = -2 * w * s33_0 / slab_thickness
counter22 = -2 * w * s22_0 / slab_thickness
assert abs(stress_free_slab[0, 2] - counter33) < 1e-6
assert abs(stress_free_slab[0, 1] - counter22) < 1e-6
assert np.max(np.abs(q[-3:])) < 1e-8

# Any normal perpendicular to P gives the same Ising stress
for angle in (0.0, 0.4, np.pi / 4):
    n = np.array([np.cos(angle), np.sin(angle), 0])
    t = np.array([-np.sin(angle), np.cos(angle), 0])
    s, _ = layer_state(C_iso, n, [0, 0, 0])
    assert abs(s[2, 2] - s33_0) < 1e-10 and abs(t @ s @ t - s22_0) < 1e-10

# Transverse stress changes sign at a critical Poisson ratio
nu_zero = -Q12 / Q11
below, _ = layer_state(isotropic_stiffness(nu_zero - 0.02), [1, 0, 0], [0, 0, 0])
at_zero, _ = layer_state(isotropic_stiffness(nu_zero), [1, 0, 0], [0, 0, 0])
above, _ = layer_state(isotropic_stiffness(nu_zero + 0.02), [1, 0, 0], [0, 0, 0])
assert below[1, 1] < 0 < above[1, 1] and abs(at_zero[1, 1]) < 1e-10

# Cubic elasticity with the same cube-axis E and nu but another shear modulus
c44_cubic = 120.0
C_cubic = cubic_stiffness(C_iso[0, 0, 0, 0], C_iso[0, 0, 1, 1], c44_cubic)
s_100, _ = layer_state(C_cubic, [1, 0, 0], [0, 0, 0])
assert abs(s_100[2, 2] - s33_0) < 1e-10 and abs(s_100[1, 1] - s22_0) < 1e-10
s_110, _ = layer_state(C_cubic, [1, 1, 0], [0, 0, 0])
t_110 = np.array([-1, 1, 0]) / np.sqrt(2)
s_110_across = t_110 @ s_110 @ t_110

# Back-action of the elastic energy on the wall width, quartic Landau barrier
barrier = 3.0
elastic_barrier = 1000 * E * Ps**4 / (2 * (1 - nu**2)) * (
    Q11**2 + Q12**2 + 2 * nu * Q11 * Q12)
gradient_scaled = 2 * (barrier + elastic_barrier) * w**2
gradient_SI = gradient_scaled * 1e6 * 1e-18 / Ps**2
width_unstressed = w * np.sqrt((barrier + elastic_barrier) / barrier)
p_table = np.linspace(-0.2, 1.4, 161)
energy_table = []
for p in p_table:
    s, elastic = layer_state(C_iso, [1, 0, 0], [0, 0, p * Ps])
    energy_table.append(500 * np.sum(s * elastic))
elastic_force = CubicSpline(p_table, energy_table).derivative()


def width_from_profile(include_stress):
    def slope(_, y):
        force = -4 * barrier * y[0] * (1 - y[0]**2)
        if include_stress:
            force = force + elastic_force(y[0])
        return np.vstack([y[1], force / gradient_scaled])

    grid = np.linspace(0, 12, 241)
    guess = np.vstack([np.tanh(grid / 1.2), 1 / np.cosh(grid / 1.2)**2 / 1.2])
    solution = solve_bvp(slope, lambda a, b: np.array([a[0], b[0] - 1]),
                         grid, guess, tol=1e-6, max_nodes=20000)
    assert solution.success
    if include_stress:
        points = np.linspace(0, 5, 51)
        assert np.max(np.abs(solution.sol(points)[0] - np.tanh(points / w))) < 1e-4
    return 1 / solution.y[1, 0]


assert abs(width_from_profile(True) - w) < 1e-4
assert abs(width_from_profile(False) - width_unstressed) < 1e-4

# Order-of-magnitude sizes of other neglected effects
lattice = 0.4
discrete_loss = 1 - 1 / np.cosh(lattice / (2 * w))**2
misfit33, misfit22 = Q11 * Ps**2, Q12 * Ps**2
anharmonic_ratio = 10.0
anharmonic = 0.5 * anharmonic_ratio * misfit33
flexo_volt = 5.0
flexo_MPa = epsilon_0 * flexo_volt**2 * 2 * misfit33 / (w * 1e-9)**2 / 1e6

print("INPUTS (rough, barium titanate regime; wall width illustrative)")
print(f"Young modulus E = {E:.0f} GPa")
print(f"Poisson ratio nu = {nu:.2f}")
print(f"Q11, Q12, Q44 = {Q11:.3f}, {Q12:.3f}, {Q44:.3f} m^4/C^2")
print(f"bulk polarization Ps = {100 * Ps:.0f} uC/cm2")
print(f"wall half-width w = {w:.1f} nm")
print("ISING WALL")
print(f"shear modulus G = {G:.2f} GPa")
print(f"E/(1-nu^2) = {E / (1 - nu**2):.2f} GPa")
print(f"Q11 + nu Q12 = {Q11 + nu * Q12:.5f} m^4/C^2")
print(f"Q12 + nu Q11 = {Q12 + nu * Q11:.5f} m^4/C^2")
print(f"Q11 Ps^2 = {100 * misfit33:.4f} %")
print(f"Q12 Ps^2 = {100 * misfit22:.4f} %")
for position in (0.0, 0.5, 1.0, 2.0):
    a, b, _ = derived_stress(0.0, Ps * np.tanh(position / w))
    print(f"x = {position:.1f} nm: s33 = {b:.4f}, s22 = {a:.4f} GPa")
print(f"sheet tension along P = {2 * w * s33_0:.3f} N/m")
print(f"sheet tension across P = {2 * w * s22_0:.3f} N/m")
print(f"rise of e11 at centre = {100 * e11_rise:.4f} %")
print(f"outward domain shift = {1000 * domain_shift:.3f} pm")
print(f"s22 vanishes at nu = {nu_zero:.3f}")
print(f"s22 at centre if nu = 0.30: {derived_stress(0, 0, 0.30)[0]:.4f} GPa")
print("BLOCH WALL (hypothetical amplitude)")
b22, b33, _ = derived_stress(bloch_fraction * Ps, 0.0)
print(f"P2 at centre = {100 * bloch_fraction * Ps:.1f} uC/cm2")
print(f"centre: s33 = {b33:.4f}, s22 = {b22:.4f} GPa")
print(f"largest |s23| = {shear_peak:.4f} GPa")
print(f"at |x| = {w * np.arcsinh(1):.3f} nm")
print("NEGLECTED EFFECTS")
print(f"free slab thickness = {slab_thickness:.0f} nm")
print(f"domain counter-stress s33 = {counter33:.4f} GPa")
print(f"domain counter-stress s22 = {counter22:.4f} GPa")
print(f"cubic shear modulus, rough = {c44_cubic:.0f} GPa")
print(f"cubic/isotropic Bloch shear ratio = {c44_cubic / G:.2f}")
print(f"cubic, normal [110]: s along P = {s_110[2, 2]:.4f} GPa")
print(f"cubic, normal [110]: s across P = {s_110_across:.4f} GPa")
print(f"lattice spacing, rough = {lattice:.1f} nm")
print(f"peak loss, centre between planes = {100 * discrete_loss:.1f} %")
print(f"third/second-order stiffness, rough = {anharmonic_ratio:.0f}")
print(f"anharmonic change of stress along P, order = {100 * anharmonic:.1f} %")
print(f"flexocoupling, rough = {flexo_volt:.0f} V")
print(f"flexoelectric stress, order = {flexo_MPa:.1f} MPa")
print(f"Landau barrier A, rough = {barrier:.1f} MJ/m^3")
print(f"elastic barrier B = {elastic_barrier:.3f} MJ/m^3")
print(f"gradient coefficient = {gradient_SI:.3e} J m^3/C^2")
print(f"half-width without stress = {width_unstressed:.3f} nm")
print(f"narrowing factor = {w / width_unstressed:.3f}")
print("all good")
```

Output:

```
INPUTS (rough, barium titanate regime; wall width illustrative)
Young modulus E = 110 GPa
Poisson ratio nu = 0.35
Q11, Q12, Q44 = 0.110, -0.045, 0.060 m^4/C^2
bulk polarization Ps = 26 uC/cm2
wall half-width w = 1.0 nm
ISING WALL
shear modulus G = 40.74 GPa
E/(1-nu^2) = 125.36 GPa
Q11 + nu Q12 = 0.09425 m^4/C^2
Q12 + nu Q11 = -0.00650 m^4/C^2
Q11 Ps^2 = 0.7436 %
Q12 Ps^2 = -0.3042 %
x = 0.0 nm: s33 = 0.7987, s22 = -0.0551 GPa
x = 0.5 nm: s33 = 0.6281, s22 = -0.0433 GPa
x = 1.0 nm: s33 = 0.3354, s22 = -0.0231 GPa
x = 2.0 nm: s33 = 0.0564, s22 = -0.0039 GPa
sheet tension along P = 1.597 N/m
sheet tension across P = -0.110 N/m
rise of e11 at centre = 0.0676 %
outward domain shift = 1.352 pm
s22 vanishes at nu = 0.409
s22 at centre if nu = 0.30: -0.0981 GPa
BLOCH WALL (hypothetical amplitude)
P2 at centre = 7.8 uC/cm2
centre: s33 = 0.8036, s22 = -0.1270 GPa
largest |s23| = 0.0248 GPa
at |x| = 0.881 nm
NEGLECTED EFFECTS
free slab thickness = 100 nm
domain counter-stress s33 = -0.0160 GPa
domain counter-stress s22 = 0.0011 GPa
cubic shear modulus, rough = 120 GPa
cubic/isotropic Bloch shear ratio = 2.95
cubic, normal [110]: s along P = 0.7788 GPa
cubic, normal [110]: s across P = -0.1120 GPa
lattice spacing, rough = 0.4 nm
peak loss, centre between planes = 3.9 %
third/second-order stiffness, rough = 10
anharmonic change of stress along P, order = 3.7 %
flexocoupling, rough = 5 V
flexoelectric stress, order = 3.3 MPa
Landau barrier A, rough = 3.0 MJ/m^3
elastic barrier B = 3.053 MJ/m^3
gradient coefficient = 1.791e-10 J m^3/C^2
half-width without stress = 1.420 nm
narrowing factor = 0.704
all good
```
